# Flatband shift from positive charge at an oxide–semiconductor interface

## Problem

A metal gate lies on 50 nm of SiO2, which lies on an n-type semiconductor. A positive charge of $N = 10^{12}$ elementary charges per cm² is found beneath the oxide, at its interface with the semiconductor. By how much, and in which direction, does this charge shift the flatband voltage?

Treat the charge as a uniform sheet that does not change with bias, and the oxide as otherwise free of charge. Take its relative permittivity as $\varepsilon_r = 3.9$.

For questions that involve the semiconductor, use rough values in the regime of 4H-SiC power devices: relative permittivity 9.7, donor density $N_D = 10^{16}$ cm⁻³, and temperature 300 K. The donors are taken as fully ionized. Holes are left out, because a wide-gap material generates them too slowly to follow an ordinary voltage sweep.

## Hints

1. What is the electric field in the semiconductor when its bands are flat? How much net charge does the semiconductor then hold?
2. The field lines that start on the positive sheet must end somewhere. Where can they end at flatband?
3. Apply Gauss's law across the sheet, then integrate the field through the oxide.
4. Convert the charge density to m⁻² before inserting SI constants.

## Full solution

**Conventions.** Let $x$ run from the gate ($x=0$) to the interface ($x=t$) and on into the semiconductor. The field is $E=-d\phi/dx$, with the potential $\phi$ set to zero in the neutral bulk. The surface potential is $\psi_s=\phi(t)$. The gate voltage $V_G$ is counted from the flatband voltage of the same stack without the charge. The work-function difference is contained in that reference, so

$$V_G=\psi_s+V_{ox},\qquad V_{ox}=\phi(0)-\phi(t)=\int_0^t E\,dx .$$

**Field in the oxide.** Gauss's law across the sheet reads

$$\varepsilon_s E_s-\varepsilon_{ox}E_{ox}=qN,$$

where $E_s$ is the field just inside the semiconductor and $\varepsilon_{ox}=\varepsilon_r\varepsilon_0$. Flat bands mean $\psi_s=0$ and $E_s=0$, hence

$$E_{ox}=-\frac{qN}{\varepsilon_{ox}} .$$

The minus sign says that the field points from the sheet towards the gate. The charge per area on the gate is $Q_G=\varepsilon_{ox}E_{ox}=-qN$, so the gate carries the whole image charge.

**Voltage.** The oxide contains no other charge, so $E_{ox}$ is uniform and the integral is $E_{ox}t$. With $\psi_s=0$,

$$\Delta V_{FB}=-\frac{qNt}{\varepsilon_r\varepsilon_0}=-\frac{qN}{C_{ox}},\qquad C_{ox}=\frac{\varepsilon_r\varepsilon_0}{t}.$$

The shift is negative because the positive sheet attracts electrons to the surface, and a negative gate is needed to send them away again.

**Numbers.** Since 1 cm⁻² is $10^4$ m⁻², $N=10^{16}$ m⁻². Then

$$qN=(1.6022\times10^{-19})(10^{16})=1.6022\times10^{-3}\ \text{C/m}^2,$$

$$C_{ox}=\frac{3.9\times8.8542\times10^{-12}}{50\times10^{-9}}=6.906\times10^{-4}\ \text{F/m}^2,$$

$$\Delta V_{FB}=-\frac{1.6022\times10^{-3}}{6.906\times10^{-4}}\approx-2.32\ \text{V}.$$

The capacitance is 69.06 nF/cm² in the usual engineering unit. An oxide permittivity between 3.8 and 4.0 would give between −2.38 and −2.26 V, so the answer is best quoted as **about −2.3 V**.

Neither doping nor temperature appears in the formula. A numerical solution of the nonlinear Poisson equation for the whole stack agrees: the gate voltage that restores flat bands is −2.3199 V for $N_D=10^{16}$ and $10^{17}$ cm⁻³ at 300 K, and for $10^{16}$ cm⁻³ at 500 K, with the sheet charge held fixed.

**Why flatband must be specified.** At $V_G=0$ the image charge is shared. The same numerical solution puts 93.6 % of it in the semiconductor, as accumulated electrons, and 6.4 % on the gate. The oxide voltage is then $-0.064\times2.32\approx-0.15$ V, and the surface potential is $+0.15$ V, so the two add to zero as they must. These shares are for classical electrons. Quantum confinement keeps the accumulated electrons away from the oxide wall and changes the split to about 92 % and 8 %, with a surface potential near $+0.18$ V. Moving the gate to −2.32 V transfers the rest of the image charge to the gate.

**The rest of the capacitance curve.** Let $Q_s(\psi_s)$ be the semiconductor charge per area. Neutrality of the stack, $Q_G+qN+Q_s=0$, and $V_{ox}=Q_G/C_{ox}$ give

$$V_G=\psi_s-\frac{Q_s(\psi_s)+qN}{C_{ox}} .$$

At any given $\psi_s$, the fixed charge changes $V_G$ by the same $-qN/C_{ox}$. To see what happens to the capacitance, define $C_s=-dQ_s/d\psi_s$. Then $dQ_G/d\psi_s=C_s$ and $dV_G/d\psi_s=1+C_s/C_{ox}$, so

$$C=\frac{dQ_G}{dV_G}=\frac{C_s}{1+C_s/C_{ox}}=\frac{C_{ox}C_s}{C_{ox}+C_s}.$$

This depends on $\psi_s$ but not on $N$. The capacitance–voltage curve therefore moves sideways without changing shape.

**Finding flatband on that curve.** For small $\psi$ the semiconductor charge density is

$$qN_D\left(1-e^{q\psi/kT}\right)\approx-\frac{q^2N_D}{kT}\,\psi .$$

Poisson's equation becomes $\psi''=\psi/L_D^2$ with $L_D=\sqrt{\varepsilon_s kT/(q^2N_D)}=37.2$ nm. The solution that vanishes in the bulk is $\psi=\psi_s e^{-(x-t)/L_D}$. Its surface field is $\psi_s/L_D$, so Gauss's law gives $Q_s=-\varepsilon_s\psi_s/L_D$ and $C_s=\varepsilon_s/L_D\approx231$ nF/cm². In series with the oxide,

$$C_{FB}=\frac{69.06\times231}{69.06+231}\approx53.2\ \text{nF/cm}^2 .$$

The gate voltage at which the measured capacitance passes this value is the flatband voltage, provided that the charge is uniform along the interface and no traps add to the capacitance.

## How far a real device departs from this

A 50 nm gate oxide is a reasonable thickness for a silicon carbide power device. A net charge of $10^{12}$ cm⁻² is plausible for an SiC interface but would be high for a well-prepared silicon one. The assumption most at risk is that the charge is fixed. Interface traps contribute their own net charge at flatband, and because the shift is proportional to the total, each $10^{11}$ cm⁻² moves it by 0.23 V. Negatively charged traps would make it less negative.

Whether a trap looks fixed depends on how fast it can emit its electron. In equilibrium, emission balances capture: $e_n f=\sigma v n(1-f)$, where $e_n$ is the emission rate, $f$ the occupation, $\sigma$ the capture area, $v$ the thermal speed and $n$ the electron density. For a trap a depth $E_t$ below the conduction band, with degeneracy factors set to one, inserting the Fermi function for $f$ and $n=N_c e^{-(E_c-E_F)/kT}$ removes the Fermi level $E_F$ and leaves

$$\tau=\frac1{e_n}=\frac{e^{E_t/kT}}{\sigma vN_c}.$$

Here $E_c$ is the band edge and $N_c$ its effective density of states, $1.9\times10^{19}$ cm⁻³ at 300 K. A rough thermal speed at that temperature is $v=1.8\times10^7$ cm/s. Since $v$ grows as $T^{1/2}$ and $N_c$ as $T^{3/2}$, their product grows as $T^2$. For $E_t=1$ eV and a rough $\sigma=10^{-15}$ cm², the same at both temperatures, $\tau$ is $1.8\times10^5$ s at 300 K, about two days, but 12 ms at 500 K. Charge that appears fixed at room temperature may thus respond in a hot device.

Of the other neglected effects, the first two are small. The third leaves the average shift alone but affects how it is read from a measured curve:

- **Breakdown.** The oxide field at flatband is 0.464 MV/cm, about 5 % of a rough breakdown field of 10 MV/cm.
- **Tunnelling.** An electron leaving the gate meets a barrier $\Phi\approx3.2$ eV that falls by 2.32 eV across the oxide. It stays above the electron's energy over all 50 nm. The WKB exponent is
$$\frac{2}{\hbar}\int_0^t\!\sqrt{2m(\Phi-q|E_{ox}|x)}\,dx=\frac{4\sqrt{2m}}{3\hbar q|E_{ox}|}\left[\Phi^{3/2}-(\Phi-q|E_{ox}|t)^{3/2}\right].$$
With a rough mass $m$ of 0.42 electron masses, the transmission is of the order of $10^{-200}$. The exponent depends on the mass and dispersion assumed: masses from 0.3 to 0.5, with or without a two-band correction, give $10^{-150}$ to $10^{-220}$, negligible in every case. Leakage through defects is not covered by this estimate.
- **Discrete charges.** A 50 nm × 50 nm patch holds 25 charges on average. If they are placed independently at random, the count varies by $1/\sqrt{25}=20\,\%$ from patch to patch. This smears the curve of a large capacitor. In a crude model that treats such patches as independent capacitors, the local shifts scatter by 0.46 V around an unchanged average of −2.32 V. The bands are then not flat everywhere at any one gate voltage, and the averaged curve passes $C_{FB}$ near −2.18 V. The size of this error depends on the patch size assumed, but at this charge density a reading from $C_{FB}$ can be off by of the order of 0.1 V.

## Variation 1: the charge lies inside the oxide

*The same sheet lies at a distance $x_0$ from the gate. What is the shift?*

At flatband the field is zero between the sheet and the semiconductor, and $-qN/\varepsilon_{ox}$ between the gate and the sheet. The integral now covers only the length $x_0$:

$$\Delta V_{FB}=-\frac{qNx_0}{\varepsilon_{ox}}=-\frac{qN}{C_{ox}}\,\frac{x_0}{t}.$$

In mid-oxide the shift is −1.16 V. At the gate it vanishes, because the image charge sits right next to the sheet.

For a charge density $\rho(x)$, the contributions of thin layers add, since the oxide is linear: $\Delta V_{FB}=-\varepsilon_{ox}^{-1}\int_0^t x\rho\,dx$. If the charge fills the last $d=5$ nm uniformly, then $\rho=qN/d$ and

$$\int_{t-d}^{t}x\,\frac{qN}{d}\,dx=\frac{qN}{2d}\left[t^2-(t-d)^2\right]=qN\left(t-\frac d2\right).$$

The ideal shift is multiplied by $47.5/50=0.95$, which gives −2.20 V. If the work-function difference is known, one flatband measurement therefore yields the product of charge and mean distance from the gate, not the two separately.

## Variation 2: some of the charge follows the bias

*Besides the fixed charge there are $D_{it}=5\times10^{11}$ interface traps per cm² and eV, spread uniformly in energy, with no net charge at flatband. What is the shift where $\psi_s=-0.5$ V, if the sweep is slow enough for the traps to follow?*

A negative $\psi_s$ raises the bands at the surface relative to the Fermi level. Traps lose electrons and the interface becomes more positive. With $\psi_s$ in volts and $D_{it}$ per eV, the interface charge is $q(N-D_{it}\psi_s)$, so relative to the charge-free stack at the same $\psi_s$

$$\Delta V(\psi_s)=-\frac{q(N-D_{it}\psi_s)}{C_{ox}} .$$

At $\psi_s=-0.5$ V the bracket is $(1+0.25)\times10^{12}$ cm⁻², and the shift is $1.25\times(-2.32)=-2.90$ V. At flatband it is still −2.32 V. The curve is now stretched as well as moved: going from flatband to this band bending takes 0.58 V more gate voltage than it would without traps. This relies on the uniform density. At SiC interfaces the density usually falls off with depth below the conduction band; if it has the given value at the flatband Fermi level and decays exponentially over 0.1 to 0.3 eV, the shift at this bending is only −2.45 to −2.61 V.

"Slow enough" can be estimated. In the bulk, the Fermi level lies $kT\ln(N_c/N_D)\approx0.2$ eV below the conduction band, so at $\psi_s=-0.5$ V the deepest traps that must empty lie about 0.7 eV down. With the capture area used above, the formula for $\tau$ gives a time of the order of 1 s at 300 K. A much faster sweep would leave these traps filled, and the measured stretch would understate $D_{it}$.

The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
interface charge density: 1.0e+12 cm^-2
oxide thickness: 50 nm
relative permittivity of oxide: 3.9
relative permittivity of semiconductor (rough): 9.7
donor density: 1.0e+16 cm^-3
temperature: 300 K
elementary charge: 1.6022e-19 C
vacuum permittivity: 8.8542e-12 F/m
charge per area: 1.6022e-03 C/m^2
oxide permittivity: 3.4531e-11 F/m
oxide capacitance: 6.9063e-04 F/m^2
oxide capacitance, converted: 69.06 nF/cm^2
oxide field at flatband: 0.464 MV/cm
flatband shift, formula: -2.3199 V
flatband shift, Poisson: -2.3199 V
same, doping 1e17 cm^-3: -2.3199 V
same, doping 1e16 cm^-3 at 500 K: -2.3199 V
shift per nm of oxide: -46.4 mV/nm
zero bias, surface potential: 0.149 V
zero bias, image charge on gate: 6.4 %
zero bias, image charge in semiconductor: 93.6 %
zero bias, surface electrons: 3.22e+18 cm^-3
band density of states, 300 K: 1.90e+19 cm^-3
Debye length: 37.2 nm
flatband capacitance, formula: 53.15 nF/cm^2
flatband capacitance, Poisson: 53.15 nF/cm^2
shift, sheet in mid-oxide: -1.160 V
shift, charge spread over last 5 nm: -2.204 V
shift if oxide permittivity is 3.8: -2.381 V
shift if oxide permittivity is 4.0: -2.262 V
trap density in stretch case: 5.0e+11 cm^-2 eV^-1
band bending in stretch case: -0.5 V
shift at that bending with traps: -2.900 V
extra shift due to traps: -0.580 V
oxide field / rough 10 MV/cm breakdown: 4.6 %
tunnel barrier (rough): 3.2 eV
tunnelling mass (rough): 0.42 electron masses
log10 of WKB transmission: -203
mean charges in 50 nm x 50 nm patch: 25
relative spread of that count: 20 %
trap depth: 1.0 eV
trap capture area (rough): 1e-15 cm^2
trap emission time, 300 K: 1.8e+05 s
trap emission time, 500 K: 1.2e-02 s
```
